\section*{Undercooling and spacing of a lamellar eutectic}

\subsection*{Problem 1: solute ahead of the front}

\textbf{Lecturer:} A lamellar front moves at constant speed $V$ in the $+z$ direction into a binary liquid. Let $C$ be the mole fraction of component B. Lamellae of $\alpha$ and $\beta$ alternate along $x$ with period $\lambda$ and volume fractions $f_\alpha+f_\beta=1$, and one $\alpha$ lamella is centred at $x=0$. The solids have fixed compositions $C_\alpha<C_\beta$, with $\Delta C=C_\beta-C_\alpha$. Find the steady composition of the liquid at the front.

These are the premises: all phases have the same molar volume, the liquid does not flow, its diffusion coefficient $D$ is constant, the solids do not diffuse, and for diffusion the front is the plane $z=0$.

\textbf{Student:} The front moves, so how can the composition be steady?

\textbf{Lecturer:} It is steady in the frame that travels with the front. There, diffusion and the balance at $z=0$ read
\begin{equation}
D\left(\frac{\partial^2 C}{\partial x^2}+\frac{\partial^2 C}{\partial z^2}\right)+V\frac{\partial C}{\partial z}=0,
\qquad
-D\frac{\partial C}{\partial z}=V\,(C-C_s),
\end{equation}
where $C_s(x)$ equals $C_\alpha$ or $C_\beta$. The pattern is periodic and even in $x$, so with $k_n=2\pi n/\lambda$ we write
\begin{equation}
C=C_\infty+B_0e^{-Vz/D}+\sum_{n\ge1}B_n\cos(k_nx)\,e^{-q_nz},
\qquad
q_n=\frac{V}{2D}+\sqrt{\frac{V^2}{4D^2}+k_n^2}.
\end{equation}

\textbf{Student:} Then the balance must fix every coefficient, including $B_0$.

\textbf{Lecturer:} Average the balance over a period. It gives $V(C_\infty+B_0-\bar C_s)=VB_0$, where $\bar C_s=f_\alpha C_\alpha+f_\beta C_\beta$. So $C_\infty=\bar C_s$, and $B_0$ drops out. It stays free until Problem 4.

For $n\ge1$, the $n$th cosine coefficient of $C_s$ is $-2\Delta C\sin(n\pi f_\alpha)/(n\pi)$. The balance becomes
\begin{equation}
(Dq_n-V)B_n=\frac{2V\Delta C\sin(n\pi f_\alpha)}{n\pi}.
\end{equation}
With $\varepsilon_n=V/(2Dk_n)=\lambda V/(4\pi nD)$ this gives
\begin{equation}
B_n=\frac{\lambda V\Delta C}{D}\,\frac{\sin(n\pi f_\alpha)}{(n\pi)^2}
\left(\sqrt{1+\varepsilon_n^2}+\varepsilon_n\right).
\end{equation}
From here on we take $\varepsilon_1\ll1$ and set the bracket to 1.

\subsection*{Problem 2: mean composition over each lamella}

\textbf{Lecturer:} Average the liquid composition at $z=0$ over an $\alpha$ lamella and over a $\beta$ lamella.

\textbf{Student:} The $\alpha$ lamella runs from $-f_\alpha\lambda/2$ to $f_\alpha\lambda/2$. The mean of $\cos(k_nx)$ there is $\sin(n\pi f_\alpha)/(n\pi f_\alpha)$. That puts a second sine beside the one in $B_n$.

\textbf{Lecturer:} The two sines form a square, and the powers of $n\pi$ add up to three. Write $\bar C=C_\infty+B_0$ for the mean over the whole front. Then
\begin{equation}
\langle C\rangle_\alpha=\bar C+\frac{\lambda V\Delta C}{D f_\alpha}P,
\qquad
P=\sum_{n\ge1}\frac{\sin^2(n\pi f_\alpha)}{(n\pi)^3}.
\end{equation}

\textbf{Student:} Do I need a new integral for $\beta$?

\textbf{Lecturer:} No, because the cosines average to zero over a full period. The deviations from $\bar C$, weighted by $f_\alpha$ and $f_\beta$, must cancel:
\begin{equation}
\langle C\rangle_\beta=\bar C-\frac{\lambda V\Delta C}{D f_\beta}P.
\end{equation}
The liquid before $\alpha$ is enriched in B, and the liquid before $\beta$ is depleted.

\textbf{Student:} But $P$ contains $f_\alpha$ and not $f_\beta$. That favours one phase.

\textbf{Lecturer:} Replace $f_\alpha$ by $1-f_\alpha$. For integer $n$ the sine can change sign, but its square does not. So $P$ is the same for both phases.

\subsection*{Problem 3: mean curvature}

\textbf{Lecturer:} Now let the front of each lamella bulge into the liquid. At both edges its tangent makes an angle $\theta_i$ with the $x$ axis, where $i$ is $\alpha$ or $\beta$. Find the mean curvature over the lamella width $f_i\lambda$.

\textbf{Student:} You have not given me the shape, so I cannot integrate.

\textbf{Lecturer:} The edge angles suffice. Let the front be $z=h(x)$ with slope angle $\phi$, so that $\tan\phi=h'$. Count curvature as positive when the solid bulges into the liquid:
\begin{equation}
\kappa=-\frac{h''}{(1+h'^2)^{3/2}}=-\frac{d(\sin\phi)}{dx}.
\end{equation}
The slope angle is $+\theta_i$ at the left edge and $-\theta_i$ at the right edge. The integral of $\kappa$ is therefore $2\sin\theta_i$, and
\begin{equation}
\langle\kappa\rangle_i=\frac{2\sin\theta_i}{f_i\lambda}.
\end{equation}

\textbf{Student:} A surface has two principal curvatures. Where is the other one?

\textbf{Lecturer:} The lamellae are taken as straight and uniform along $y$, so the other one is zero.

\subsection*{Problem 4: one undercooling for two phases}

\textbf{Lecturer:} The eutectic point lies at $(C_E,T_E)$. Near it the liquidus lines are straight. The $\alpha$ liquidus falls with $C$ at slope $-|m_\alpha|$, and the $\beta$ liquidus rises at slope $+|m_\beta|$. Both are extended below $T_E$. The front is isothermal at $T_E-\Delta T$ and in local equilibrium, and the interface energies are isotropic. Find $\Delta T$.

\textbf{Student:} I would start with the Gibbs--Thomson law: curvature lowers the equilibrium temperature by $\Gamma_i\kappa$, where $\Gamma_i$ is the Gibbs--Thomson coefficient. But composition and curvature both vary along a lamella.

\textbf{Lecturer:} The local relation holds at each point with the same $\Delta T$, so its average over a lamella holds too:
\begin{equation}
\begin{aligned}
\Delta T&=|m_\alpha|\left(\langle C\rangle_\alpha-C_E\right)+\Gamma_\alpha\langle\kappa\rangle_\alpha,\\
\Delta T&=-|m_\beta|\left(\langle C\rangle_\beta-C_E\right)+\Gamma_\beta\langle\kappa\rangle_\beta.
\end{aligned}
\end{equation}

\textbf{Student:} In Problem 1 the front was flat. Now it is curved.

\textbf{Lecturer:} That is a premise of the model: the mean compositions come from the flat front, and the shape enters through the capillary term.

\textbf{Student:} I still do not know $\bar C$.

\textbf{Lecturer:} You have two equations for the two unknowns $\Delta T$ and $\bar C-C_E$. Divide the first by $|m_\alpha|$ and the second by $|m_\beta|$, then add. The offset $\bar C-C_E$ cancels:
\begin{equation}
\Delta T\left(\frac1{|m_\alpha|}+\frac1{|m_\beta|}\right)
=\frac{\lambda V\Delta C\,P}{D}\left(\frac1{f_\alpha}+\frac1{f_\beta}\right)
+\frac2\lambda\sum_{i=\alpha,\beta}\frac{\Gamma_i\sin\theta_i}{|m_i|f_i}.
\end{equation}
Since $f_\alpha+f_\beta=1$, the second bracket is $1/(f_\alpha f_\beta)$. With $\bar m=|m_\alpha||m_\beta|/(|m_\alpha|+|m_\beta|)$,
\begin{equation}
\Delta T=K_1\lambda V+\frac{K_2}{\lambda},
\qquad
K_1=\frac{\bar m\,\Delta C\,P}{D f_\alpha f_\beta},
\qquad
K_2=2\bar m\sum_{i=\alpha,\beta}\frac{\Gamma_i\sin\theta_i}{|m_i|f_i}.
\end{equation}

\subsection*{Problem 5: the spacing at minimum undercooling}

\textbf{Lecturer:} At fixed $V$, find the spacing with the smallest undercooling, and that undercooling.

\textbf{Student:} Our equation gives a $\Delta T$ for every $\lambda$. Nothing in it makes the front choose the minimum.

\textbf{Lecturer:} Correct. Selection at the minimum is an additional premise. Under it,
\begin{equation}
\frac{\partial\Delta T}{\partial\lambda}=K_1V-\frac{K_2}{\lambda^2}=0,
\qquad
\frac{\partial^2\Delta T}{\partial\lambda^2}=\frac{2K_2}{\lambda^3}>0.
\end{equation}
The stationary point is a minimum, and there
\begin{equation}
\lambda_m^2V=\frac{K_2}{K_1},
\qquad
\Delta T_m=2\sqrt{K_1K_2V}.
\end{equation}
The diffusion term and the capillary term each supply half of $\Delta T_m$. If $V$ becomes four times larger, the spacing halves and the undercooling doubles.

\textbf{Student:} Suppose the front grows at another spacing. Could I read that spacing from the undercooling?

\textbf{Lecturer:} Set $\lambda=r\lambda_m$ at the same $V$. Then
\begin{equation}
\frac{\Delta T}{\Delta T_m}=\frac12\left(r+\frac1r\right).
\end{equation}
The values $r$ and $1/r$ give the same undercooling. Away from the minimum, one value of $\Delta T$ leaves two candidate spacings.

\subsection*{Problem 6: an alumina--zirconia eutectic}

\textbf{Lecturer:} Apply the result to a lamellar model of directionally solidified Al$_2$O$_3$--ZrO$_2$. Alumina is $\alpha$, zirconia is $\beta$, and $C$ is the mole fraction of ZrO$_2$. The following parameters are assumed:
\begin{itemize}
\item both solids are pure, so $\Delta C=1$, and $f_\alpha=0.65$;
\item $|m_\alpha|=600$~K and $|m_\beta|=1200$~K per unit mole fraction;
\item $D=1000~\mu\mathrm{m}^2/\mathrm{s}$;
\item $\Gamma_\alpha=300$~K\,nm and $\Gamma_\beta=300$~K\,nm;
\item $\sin\theta_\alpha=0.5$ and $\sin\theta_\beta=0.6$.
\end{itemize}
(a) Find $\lambda_m$ and $\Delta T_m$ at $V=10~\mu\mathrm{m/s}$. (b) Find the speed at which $\lambda_m$ is 500~nm. (c) Check the premise $\varepsilon_1\ll1$.

\textbf{Student:} For (a) I start with $f_\beta=0.350$ and $\bar m=400$~K. Summing the series gives $P=0.0291$. Then
\begin{equation}
K_1=0.0512~\mathrm{K\,s}/\mu\mathrm{m}^2,
\qquad
K_2=0.651~\mathrm{K}\,\mu\mathrm{m}.
\end{equation}

\textbf{Lecturer:} Their ratio is $\lambda_m^2V=12.7~\mu\mathrm{m}^3/\mathrm{s}$. At the given speed,
\begin{equation}
\lambda_m=1.13~\mu\mathrm{m},
\qquad
\Delta T_m=1.15~\mathrm{K}.
\end{equation}

\textbf{Student:} For (b) I invert the scaling law:
\begin{equation}
V=\frac{K_2}{K_1\lambda_m^2}=50.9~\mu\mathrm{m/s}.
\end{equation}
The capillary term is half of the total, so $\Delta T_m=2K_2/\lambda_m=2.60$~K. The finer structure needs faster growth and a larger undercooling. But I do not trust the small-$\varepsilon_1$ step at the higher speed.

\textbf{Lecturer:} That is the case to test in (c). Along the scaling law $\lambda_mV=K_2/(K_1\lambda_m)$, so $\varepsilon_1$ grows as the spacing shrinks. In (b) it is $\varepsilon_1=0.00202$.

Now restore the bracket from Problem 1. It multiplies the $n$th term of $P$ by $\sqrt{1+\varepsilon_n^2}+\varepsilon_n$. This factor is largest for $n=1$, and no term of $P$ is negative. At the same $\lambda$ and $V$, the diffusion term therefore rises by at most 0.20\,\%.

\textbf{Student:} The diffusion coefficient was assumed. How much of the answer depends on it?

\textbf{Lecturer:} At fixed $V$, $K_1$ varies as $1/D$ and $K_2$ does not contain $D$. So $\lambda_m$ varies as $\sqrt D$ and $\Delta T_m$ as $1/\sqrt D$. With $D$ four times larger, the model spacing in (a) becomes 2.26~$\mu$m and the undercooling 0.577~K. These values belong to the model with its assumed parameters.